**Collapse of a negative electron affinity to zero, and the resonance behind it**

For a molecule without a bound anion, the variational vertical affinity $A=E_N-E_{N+1}$ tends to zero as diffuse functions are added; the measured negative value is $-E_r$ of a resonance $E_r-i\Gamma/2$. The program computes butadiene with restricted and unrestricted Hartree–Fock and up to six added s Gaussians, and $A$ rises from −2.42 eV to −0.0015 eV. These values follow the anion that joins onto the spin-restricted neutral molecule. From two diffuse functions on, a spin-broken anion lies about 0.16 eV lower; set against the restricted neutral it would give a spurious $A$ of +0.16 eV at six functions, while an equally spin-broken neutral restores the approach to zero. The program asserts that the anion energy descends, that the frozen-orbital energy equals the LUMO energy, that the other electrons return to the neutral state, and that the relative excess over the free-electron energy about halves when the smallest exponent $\alpha$ falls fourfold. Both ends are repeated in 6-31G* and 6-311G, and MP2 is applied in 6-31G*. Its shift of the value without diffuse functions, +0.01 eV, does not measure the neglected correlation, since the same shift is +0.30 eV in 6-311G**. In an $l=3$ model well the lowest level also falls to zero, while a deeper, binding well keeps its level at −1.032 eV. Complex scaling by an angle $\theta$ in the same Gaussians gives $E_r=0.894$ eV and $\Gamma=0.123$ eV. The program asserts that this pole agrees with outgoing-wave integration within 0.001 eV, and that the phase shift $\delta$ rises most steeply near $E_r$ with a slope close to $2/\Gamma$.

## Numerical check

```python
# Result under test: if a molecule has no bound anion, the variational vertical
# affinity A = E(neutral) - E(anion) rises to ZERO as diffuse functions are added
# (neutral molecule + free electron). The measured negative value is -E_r, with
# E_r - i*Gamma/2 a resonance pole, which needs outgoing waves or complex scaling.
# Symbols: beta, alpha = Gaussian exponents; l = partial wave; c = hbar^2/(2m);
# theta = complex-scaling angle; delta = scattering phase shift.
import math
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.special import spherical_jn, spherical_yn, lpmv
from pyscf import gto, scf, mp

HARTREE = const.physical_constants['Hartree energy in eV'][0]
BOHR_NM = const.physical_constants['Bohr radius'][0] * 1e9
C_NM = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2


def gaussian_matrices(beta, l, c, depth=0.0, width=1.0, theta=0.0):
    """Overlap and Hamiltonian for u = r^(l+1) exp(-beta r^2), normalized,
    in the well -depth*exp(-r^2/width^2), with r -> r exp(i theta)."""
    p = beta[:, None] + beta[None, :]
    prod = beta[:, None] * beta[None, :]
    overlap = (2 * np.sqrt(prod) / p)**(l + 1.5)
    turn = np.exp(2j * theta) if theta else 1.0
    kinetic = c * (4 * l + 6) * prod / p * overlap / turn
    well = -depth * overlap * (p / (p + turn / width**2))**(l + 1.5)
    return overlap, kinetic + well


# ---------- which partial waves does benzene's e2u LUMO contain? ----------
ring, sphere, decay = 0.14, 0.30, 0.06      # nm, round values
x_gl, w_gl = np.polynomial.legendre.leggauss(60)
phi = 2 * np.pi * np.arange(72) / 72
ct, ph = np.meshgrid(x_gl, phi, indexing='ij')
st = np.sqrt(1 - ct**2)
area = w_gl[:, None] * (2 * np.pi / 72) * np.ones_like(ct)
lumo = np.zeros_like(ct)
for j in range(6):
    a = j * np.pi / 3
    dist = np.sqrt((sphere * st * np.cos(ph) - ring * np.cos(a))**2
                   + (sphere * st * np.sin(ph) - ring * np.sin(a))**2
                   + (sphere * ct)**2)
    lumo += np.cos(2 * a) * sphere * ct * np.exp(-dist / decay)
norm = np.sum(area * lumo**2)
wave_weight = []
for l in range(4):
    total = 0.0
    for m in range(-l, l + 1):
        k = abs(m)
        factor = (2 * l + 1) / (4 * np.pi) * math.factorial(l - k) / math.factorial(l + k)
        amp = np.sum(area * lpmv(k, l, ct) * np.exp(-1j * m * ph) * lumo)
        total += factor * abs(amp)**2
    wave_weight.append(total / norm)
assert max(wave_weight[:3]) < 1e-12 and wave_weight[3] > 0.5
print(f"e2u LUMO weight in l=0,1,2 together: {sum(wave_weight[:3]):.1e}")
print(f"e2u LUMO weight in l=3 (0.30 nm sphere): {wave_weight[3]:.3f}")

# ---------- l = 3 model: collapse at fixed symmetry ----------
L, DEPTH, WIDTH, BOUND_DEPTH = 3, 25.0, 0.25, 32.0
betas = 200.0 / 1.45**np.arange(30)         # nm^-2
print(f"model: l={L}, depth {DEPTH} eV, width {WIDTH} nm; control {BOUND_DEPTH} eV")
print("beta_min(nm^-2)  E_low(eV)  free bound(eV)  compact weight  control(eV)")
lowest, weights, control = [], [], []
compact_vector = None
for n in (8, 12, 16, 22, 30):
    s, h = gaussian_matrices(betas[:n], L, C_NM, DEPTH, WIDTH)
    e, v = eigh(h, s)
    if compact_vector is None:
        compact_vector = v[:, 0]
    padded = np.pad(compact_vector, (0, n - len(compact_vector)))
    weights.append((padded @ s @ v[:, 0])**2)
    lowest.append(e[0])
    s, h = gaussian_matrices(betas[:n], L, C_NM, BOUND_DEPTH, WIDTH)
    control.append(eigh(h, s, eigvals_only=True)[0])
    free_bound = (2 * L + 3) * C_NM * betas[n - 1]
    assert 0 < e[0] <= free_bound
    print(f"{betas[n-1]:11.4f} {e[0]:12.5f} {free_bound:12.5f}"
          f" {weights[-1]:14.2e} {control[-1]:12.5f}")
assert np.all(np.diff(lowest) < 0) and lowest[-1] < 0.01
assert weights[-1] < 1e-3
assert control[-1] < 0 and abs(control[-1] - control[2]) < 2e-3


# ---------- the resonance: complex scaling in the same Gaussians ----------
def scaled_pole(n, theta):
    s, h = gaussian_matrices(betas[:n], L, C_NM, DEPTH, WIDTH, theta)
    sv, su = np.linalg.eigh(s)
    x = su / np.sqrt(sv)
    e = np.linalg.eigvals(x.T @ h @ x)
    e = e[(e.real > 0.3) & (e.real < 3.0)]
    return e[np.argmin(abs(np.angle(e)))]   # farthest from the turned continuum


pole = scaled_pole(30, 0.35)
shift_basis = abs(scaled_pole(24, 0.35) - pole)
shift_angle = abs(scaled_pole(30, 0.28) - pole)
assert shift_basis < 5e-3 and shift_angle < 2e-3


# ---------- independent road: Numerov integration of the radial equation ----------
def integrate(energy):
    """u at 1.2 and 1.4 nm, where the well has vanished."""
    step, n_in, n_out = 0.002, 600, 700

    def g(i):
        r = i * step
        return L * (L + 1) / r**2 + (-DEPTH * np.exp(-(r / WIDTH)**2) - energy) / C_NM
    old = step**(L + 1) + 0 * energy
    now = (2 * step)**(L + 1) + 0 * energy
    g_old, g_now = g(1), g(2)
    q = step**2 / 12
    for i in range(3, n_out + 1):
        g_new = g(i)
        new = ((2 + 10 * q * g_now) * now - (1 - q * g_old) * old) / (1 - q * g_new)
        old, now, g_old, g_now = now, new, g_now, g_new
        if i == n_in:
            inner = now
    return inner, now, n_in * step, n_out * step


def riccati(energy, r):
    x = np.sqrt(energy / C_NM) * r
    return x * spherical_jn(L, x), x * spherical_yn(L, x)


def outgoing_mismatch(energy):
    u1, u2, r1, r2 = integrate(energy)
    f1, g1 = riccati(energy, r1)
    f2, g2 = riccati(energy, r2)
    return (f2 + 1j * g2) / (f1 + 1j * g1) - u2 / u1


e0, e1 = complex(pole.real, -0.02), complex(pole.real, -0.05)
m0, m1 = outgoing_mismatch(e0), outgoing_mismatch(e1)
for _ in range(40):
    e0, e1, m0 = e1, e1 - m1 * (e1 - e0) / (m1 - m0), m1
    m1 = outgoing_mismatch(e1)
    if abs(e1 - e0) < 1e-10:
        break
assert abs(e1 - e0) < 1e-8 and abs(e1 - pole) < 1e-3

grid = np.arange(0.2, 3.0, 0.01)
u1, u2, r1, r2 = integrate(grid)
f1, g1 = riccati(grid, r1)
f2, g2 = riccati(grid, r2)
delta = np.unwrap(np.arctan((f2 * u1 - u2 * f1) / (g2 * u1 - u2 * g1)), period=np.pi)
slope = np.gradient(delta, grid)
top = np.argmax(slope)
gamma = -2 * e1.imag
assert abs(grid[top] - e1.real) < 0.5 * gamma
assert abs(slope[top] * gamma / 2 - 1) < 0.3
print(f"complex scaling: E_r = {pole.real:.4f} eV, Gamma = {-2*pole.imag:.4f} eV")
print(f"outgoing wave:   E_r = {e1.real:.4f} eV, Gamma = {gamma:.4f} eV")
print(f"pole shift, 24 -> 30 Gaussians: {shift_basis:.1e} eV")
print(f"pole shift, theta 0.35 -> 0.28: {shift_angle:.1e} eV")
print(f"d(delta)/dE peaks at {grid[top]:.2f} eV: {slope[top]:.2f} /eV"
      f" (2/Gamma = {2/gamma:.2f} /eV)")
print(f"lifetime hbar/Gamma = {const.hbar/const.e/gamma*1e15:.2f} fs")

# ---------- trans-butadiene, Hartree-Fock ----------
CC_DOUBLE, CC_SINGLE, CH, ANGLE = 1.34, 1.46, 1.09, 124.0    # angstrom, degrees


def shifted(start, length, degrees):
    t = np.radians(degrees)
    return start + length * np.array([np.cos(t), np.sin(t), 0.0])


inner_c = np.array([CC_SINGLE / 2, 0.0, 0.0])
axis = 180.0 - ANGLE
outer_c = shifted(inner_c, CC_DOUBLE, axis)
half = [('C', inner_c), ('C', outer_c),
        ('H', shifted(inner_c, CH, axis - (360 - ANGLE) / 2)),
        ('H', shifted(outer_c, CH, axis + 180 + 121)),
        ('H', shifted(outer_c, CH, axis + 180 - 121))]
atoms = [(s, tuple(sign * x)) for sign in (1, -1) for s, x in half]


def molecule(valence, diffuse, charge):
    basis = {'C': valence, 'H': valence}
    geometry = list(atoms)
    if len(diffuse):
        geometry.append(('ghost', (0.0, 0.0, 0.0)))
        basis['ghost'] = [[0, [float(x), 1.0]] for x in diffuse]
    return gto.M(atom=geometry, basis=basis, charge=charge, spin=abs(charge),
                 unit='Angstrom', verbose=0)


def converge(mf, start):
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-10, 1e-6, 100
    mf.kernel(dm0=start)
    if not mf.converged:
        orbitals, occupations = mf.mo_coeff, mf.mo_occ
        mf = mf.newton()
        mf.conv_tol, mf.conv_tol_grad = 1e-10, 1e-6
        mf.kernel(orbitals, occupations)
    assert mf.converged
    return mf


def attach(valence, diffuse, previous=None):
    """Neutral RHF and UHF anion in one common basis, the lower of the runs started here.
    With two or more diffuse functions the anion stays on the spin-restricted branch;
    a spin-broken UHF anion lies about 0.16 eV lower and is not used.
    The anion starts from the frozen neutral plus its LUMO; with one diffuse
    function, where compact and diffuse states compete, also from the old anion."""
    mol = molecule(valence, diffuse, 0)
    start_neutral, starts = None, []
    if previous is not None:
        extra = mol.nao - previous['neutral_dm'].shape[0]
        start_neutral = np.pad(previous['neutral_dm'], ((0, extra), (0, extra)))
        if len(diffuse) == 1:
            starts.append(np.pad(previous['anion_dm'],
                                 ((0, 0), (0, extra), (0, extra))))
    neutral = converge(scf.RHF(mol), start_neutral)
    pairs = mol.nelectron // 2
    orb = neutral.mo_coeff
    frozen = np.array([orb[:, :pairs + 1] @ orb[:, :pairs + 1].T,
                       orb[:, :pairs] @ orb[:, :pairs].T])
    starts.append(frozen)
    anion_mol = molecule(valence, diffuse, -1)
    runs = []
    for start in starts:
        mf = scf.UHF(anion_mol)
        mf._eri = neutral._eri
        runs.append(converge(mf, start))
    anion = min(runs, key=lambda run: run.e_tot)
    probe = scf.UHF(anion_mol)
    probe._eri = neutral._eri
    lumo_energy = neutral.mo_energy[pairs]
    # adding an electron to the frozen determinant costs the orbital energy
    assert abs(probe.energy_tot(dm=frozen) - neutral.e_tot - lumo_energy) < 1e-6
    assert anion.e_tot - neutral.e_tot <= lumo_energy + 1e-7
    dm = np.asarray(anion.make_rdm1())
    neutral_dm = np.asarray(neutral.make_rdm1())
    s = mol.intor('int1e_ovlp')
    r2 = np.sum(mol.intor('int1e_r2') * (dm[0] - dm[1]))
    disturbance = pairs - np.trace(dm[1] @ s @ (neutral_dm / 2) @ s)
    return dict(neutral=neutral, anion=anion, neutral_dm=neutral_dm, anion_dm=dm,
                affinity=(neutral.e_tot - anion.e_tot) * HARTREE,
                lumo=lumo_energy * HARTREE, radius=np.sqrt(r2) * BOHR_NM,
                disturbance=disturbance)


def mp2_affinity(result):
    e2_neutral = mp.MP2(result['neutral']).run().e_corr
    e2_anion = mp.UMP2(result['anion']).run().e_corr
    return result['affinity'] + (e2_neutral - e2_anion) * HARTREE


alphas = 0.04 / 4.0**np.arange(6)           # a0^-2
print(f"butadiene: C=C {CC_DOUBLE/10:.3f}, C-C {CC_SINGLE/10:.3f},"
      f" C-H {CH/10:.3f} nm, CCC {ANGLE:.0f} deg")
print("UHF/6-31G + n diffuse s functions; T_free = free electron, same s set")
print("n alpha_min(a0^-2)  A(eV)  LUMO(eV)  T_free(eV)  radius(nm)  disturbance")
series, excess, previous = [], [], None
for n in range(7):
    result = attach('6-31g', alphas[:n], previous)
    previous = result
    series.append(result)
    if n:
        s, t = gaussian_matrices(alphas[:n], 0, 0.5)
        free = eigh(t, s, eigvals_only=True)[0] * HARTREE
        excess.append(-result['affinity'] / free - 1)
        label = f"{alphas[n-1]:.2e} "
        free_text = f"{free:10.5f}"
    else:
        label, free_text = "none     ", "      none"
    print(f"{n} {label} {result['affinity']:10.5f} {result['lumo']:9.5f} {free_text}"
          f" {result['radius']:8.3f} {result['disturbance']:10.1e}")

energies = np.array([r['anion'].e_tot for r in series])
affinities = np.array([r['affinity'] for r in series])
assert np.all(np.diff(energies) < 1e-7)     # nested bases: variational descent
assert np.all(affinities < 0) and affinities[0] < -1 and affinities[-1] > -0.01
assert series[-1]['radius'] > 10 * series[0]['radius']
assert series[-1]['disturbance'] < 1e-4
assert series[-1]['disturbance'] < 0.1 * series[0]['disturbance']
assert abs(excess[-1]) < 0.2
assert 0.3 < excess[-1] / excess[-2] < 0.75     # square-root law predicts 1/2
print("excess -A/T_free - 1, n=3..6: " + ", ".join(f"{x:.3f}" for x in excess[2:]))
print(f"last excess ratio: {excess[-1]/excess[-2]:.3f} (square-root law 0.5)")

# ---------- valence-basis convergence and neglected correlation ----------
ends = {}
for name in ('6-31G*', '6-311G'):
    compact = attach(name.lower(), alphas[:0])
    diffuse = attach(name.lower(), alphas, compact)
    ends[name] = (compact, diffuse)
    change_compact = compact['affinity'] - affinities[0]
    change_diffuse = diffuse['affinity'] - affinities[-1]
    assert abs(change_diffuse) < 1e-3 and abs(change_compact) > abs(change_diffuse)
    print(f"{name} A, no diffuse: {compact['affinity']:.4f} eV"
          f" (shift from 6-31G {change_compact:+.4f} eV)")
    print(f"{name} A, six diffuse: {diffuse['affinity']:.6f} eV"
          f" (shift from 6-31G {change_diffuse:+.1e} eV)")
compact, diffuse = ends['6-31G*']
mp2_compact, mp2_diffuse = mp2_affinity(compact), mp2_affinity(diffuse)
assert abs(mp2_diffuse) < 0.02
print(f"MP2/6-31G* A, no diffuse: {mp2_compact:.4f} eV"
      f" (correlation {mp2_compact-compact['affinity']:+.4f} eV)")
print(f"MP2/6-31G* A, six diffuse: {mp2_diffuse:.6f} eV"
      f" (correlation {mp2_diffuse-diffuse['affinity']:+.1e} eV)")
print("tests ok")
```

It prints:

```
e2u LUMO weight in l=0,1,2 together: 5.8e-31
e2u LUMO weight in l=3 (0.30 nm sphere): 0.930
model: l=3, depth 25.0 eV, width 0.25 nm; control 32.0 eV
beta_min(nm^-2)  E_low(eV)  free bound(eV)  compact weight  control(eV)
    14.8407      0.99318      5.08885       1.00e+00     -1.02891
     3.3572      0.69705      1.15119       1.66e-01     -1.03173
     0.7595      0.16575      0.26042       6.98e-05     -1.03173
     0.0817      0.01783      0.02802       2.72e-09     -1.03173
     0.0042      0.00091      0.00143       1.56e-15     -1.03173
complex scaling: E_r = 0.8937 eV, Gamma = 0.1232 eV
outgoing wave:   E_r = 0.8937 eV, Gamma = 0.1232 eV
pole shift, 24 -> 30 Gaussians: 6.8e-07 eV
pole shift, theta 0.35 -> 0.28: 3.0e-05 eV
d(delta)/dE peaks at 0.89 eV: 15.89 /eV (2/Gamma = 16.23 /eV)
lifetime hbar/Gamma = 5.34 fs
butadiene: C=C 0.134, C-C 0.146, C-H 0.109 nm, CCC 124 deg
UHF/6-31G + n diffuse s functions; T_free = free electron, same s set
n alpha_min(a0^-2)  A(eV)  LUMO(eV)  T_free(eV)  radius(nm)  disturbance
0 none        -2.41815   3.34983       none    0.207    2.8e-02
1 4.00e-02    -2.41487   3.34882    1.63268    0.207    2.8e-02
2 1.00e-02    -0.64952   0.65013    0.37712    0.554    1.3e-05
3 2.50e-03    -0.11857   0.11857    0.09304    1.058    5.6e-08
4 6.25e-04    -0.02622   0.02622    0.02321    2.050    9.2e-10
5 1.56e-04    -0.00615   0.00615    0.00580    4.039    2.9e-11
6 3.91e-05    -0.00149   0.00149    0.00145    8.012    1.5e-12
excess -A/T_free - 1, n=3..6: 0.274, 0.130, 0.061, 0.030
last excess ratio: 0.494 (square-root law 0.5)
6-31G* A, no diffuse: -2.4921 eV (shift from 6-31G -0.0740 eV)
6-31G* A, six diffuse: -0.001493 eV (shift from 6-31G +8.1e-08 eV)
6-311G A, no diffuse: -2.1487 eV (shift from 6-31G +0.2694 eV)
6-311G A, six diffuse: -0.001492 eV (shift from 6-31G +7.0e-07 eV)
MP2/6-31G* A, no diffuse: -2.4823 eV (correlation +0.0099 eV)
MP2/6-31G* A, six diffuse: -0.001489 eV (correlation +3.9e-06 eV)
tests ok
```
